# Donnan exclusion of bifluoride and oxide etching in a nanometre slit

An etch time for a thin oxide film buried between two walls can be estimated from the rate on an open oxide surface. If the walls are negatively charged and the slit is a few nanometres wide, that estimate can fail even when fresh acid reaches the etch front without delay. In the example worked out below, the open surface etches at 1.07 nm/min and the same oxide inside a 3 nm slit at 0.86 nm/min if the potential is taken as uniform across the slit, or at 0.89 nm/min for a steadily advancing front in the full potential profile. The open-surface rate is then 20 to 24% too high for the slit. The cause is electrostatic: the walls repel the bifluoride ion HF₂⁻, which carries part of the etching, but not the neutral molecule HF.

## The bath and the etch law

Two parallel walls a distance \(h\) apart carry a fixed surface charge density \(\sigma<0\). The slit is open to a large reservoir of HF and NH₄F. The etched surface is the oxide end face between the walls, many slit widths from the mouth. Reservoir concentrations are written

\[
a=[\mathrm{HF}],\quad u=[\mathrm{F^-}],\quad b=[\mathrm{HF_2^-}],\quad p=[\mathrm{H^+}],\quad S=[\mathrm{NH_4^+}],
\]

and a prime marks the same quantity in the slit. The solution is taken as ideal, with point ions. The two equilibria in the reservoir are

\[
pu=K_a a,\qquad b=K_2\,a u. \tag{1}
\]

Let \(T\) be the total fluorine added. Each bifluoride ion holds two fluorine atoms, so the fluorine and charge balances are

\[
a+u+2b=T,\qquad p+S=u+b. \tag{2}
\]

Hydroxide and free ammonia are negligible in this acidic bath. Inserting \(b=K_2au\) in the first balance gives \(a=(T-u)/(1+2K_2u)\). The second then becomes one equation for \(u\),

\[
\frac{K_a a}{u}+S=u+K_2 a u, \tag{3}
\]

which is solved by numerical root finding.

The open surface is described by the empirical law

\[
R_{\rm open}=k_1a+k_2b. \tag{4}
\]

The same \(k_1\) and \(k_2\) are assumed to hold in the slit, with local concentrations. This is a statement about mechanism. The first term needs a surface site whose coverage does not follow the local pH, and in the second term the rate must follow the local bifluoride concentration. It does so if the slow step joins one bifluoride ion to a neutral surface site whose coverage does not follow the local pH. A step that takes up HF and F⁻ separately at such a site would give the same law, because \(b\) is proportional to \(au\), in the slit as well as in the reservoir.

## Local concentrations

Let \(\psi\) be the electric potential in the slit, zero in the reservoir, and \(\phi=e\psi/kT\). Per particle, the electrochemical potential of an ideal species of charge \(z_ie\) is \(\mu_i^\circ+kT\ln c_i+z_ie\psi\). Exchange with the reservoir makes it equal on both sides:

\[
kT\ln c_i'+z_i kT\phi=kT\ln c_i
\quad\Rightarrow\quad c_i'=c_i\,e^{-z_i\phi}. \tag{5}
\]

For HF, \(z=0\) and \(a'=a\). For the anions, \(u'=ue^{\phi}\) and \(b'=be^{\phi}\); for the cations, \(p'=pe^{-\phi}\) and \(S'=Se^{-\phi}\).

One might expect the reactions in the slit to replace the missing bifluoride, or to turn the excess protons into extra HF. Equation (5) shows that they do neither:

\[
\frac{b'}{a'u'}=\frac{be^{\phi}}{a\,ue^{\phi}}=K_2,\qquad
\frac{p'u'}{a'}=\frac{pe^{-\phi}\,ue^{\phi}}{a}=K_a. \tag{6}
\]

Each reaction conserves charge, so the potential drops out of its equilibrium condition. The excluded state is already in chemical equilibrium. The HF concentration is held by exchange with the reservoir; a sealed slit, with fixed fluorine content, would need its own balance.

## The Donnan factor

In the Donnan limit \(\phi\) is uniform across the slit. The mobile charge must cancel the charge of both walls. Per unit volume of slit,

\[
\sum_i z_ic_i'=X,\qquad X=\frac{2|\sigma|}{N_A e h}. \tag{7}
\]

All ions are monovalent, and reservoir neutrality makes the total cation and total anion concentrations equal to the same \(c=p+S\). Hence

\[
c\,e^{-\phi}-c\,e^{\phi}=X. \tag{8}
\]

Define \(\Gamma=e^{\phi}\) and \(x=X/2c\). Dividing (8) by \(c\) gives \(1/\Gamma-\Gamma=2x\), or \(\Gamma^2+2x\Gamma-1=0\). The roots are \(-x\pm\sqrt{1+x^2}\), and since \(\Gamma\) is an exponential the positive one applies:

\[
\Gamma=\sqrt{1+x^2}-x. \tag{9}
\]

For \(x\ll1\), \(\Gamma\approx1-x\): the salt outnumbers the wall charge and exclusion is weak. For \(x\gg1\), write \(\Gamma=1/(\sqrt{1+x^2}+x)\approx1/(2x)=c/X\). Few anions then enter, and the cation charge only slightly exceeds the wall charge.

## The etch rate in the slit

With \(a'=a\) and \(b'=\Gamma b\), the local rate is \(R_{\rm slit}=k_1a+k_2\Gamma b\). Adding and subtracting \(k_2b\),

\[
R_{\rm slit}=R_{\rm open}-k_2b\,(1-\Gamma). \tag{10}
\]

Let \(f=k_2b/R_{\rm open}\) be the bifluoride share of the open rate. Using \(b=K_2au\) and \(\rho=k_2/k_1\), the factor \(k_1a\) cancels:

\[
\boxed{\frac{R_{\rm slit}}{R_{\rm open}}=1-f(1-\Gamma)},\qquad
f=\frac{\rho K_2u}{1+\rho K_2u}. \tag{11}
\]

The neutral path sets a floor. As \(\Gamma\to0\) the ratio tends to \(1-f\), and the slit etches at the rate \(k_1a\).

The fractional loss \(f(1-\Gamma)\) needs both free fluoride and strong exclusion. It is no larger than \(f\), which vanishes as \(u\to0\), and no larger than \(1-\Gamma\), which vanishes as \(c\to\infty\) at fixed wall charge. The loss is therefore small in a bath with very little free fluoride, and small again in one with very much salt.

The mechanism matters as much as the electrostatics. Suppose the bifluoride path needs a protonated site whose coverage is proportional to \(p'\). Its rate then scales as

\[
p'b'=(p/\Gamma)(\Gamma b)=pb, \tag{12}
\]

and the slowing disappears. Proton enrichment compensates bifluoride exclusion. If the HF path needs such a site, its rate rises by \(1/\Gamma\) and the slit can etch faster than the open surface: with the numbers of the example below the ratio is \((1-f)/\Gamma+f\Gamma=1.33\), or \((1-f)/\Gamma+f=1.53\) if both paths need the proton.

## A 3 nm slit

Take rough round values for silicon dioxide between silicon walls in dilute buffered HF at 298 K: \(K_a=7\times10^{-4}\) M, \(K_2=4\) M⁻¹, \(k_1=15\) and \(k_2=60\) nm/min per M. The bath contains 0.05 M HF and 0.05 M NH₄F, so \(T=0.10\) M and \(S=0.05\) M. Solving (3) gives

\[
a=0.0420,\quad u=0.0434,\quad b=0.00729,\quad p=0.00068\ \mathrm{M},
\]

and \(c=0.0507\) M. The open rate is \(15(0.0420)+60(0.00729)=0.63+0.44=1.07\) nm/min. Since \(\rho K_2u=4\times4\times0.0434=0.694\), the share is \(f=0.694/1.694=0.41\).

For \(h=3\) nm and \(\sigma=-1\) µC/cm² \(=-0.01\) C/m²,

\[
X=\frac{2(0.01)}{(96485)(3\times10^{-9})}=69.1\ \mathrm{mol/m^3}=0.0691\ \mathrm{M},
\]

\[
x=\frac{0.0691}{2(0.0507)}=0.682,\qquad \Gamma=1.210-0.682=0.529.
\]

The slit potential is \((kT/e)\ln\Gamma=-16.4\) mV. Bifluoride falls to 0.00386 M, HF stays at 0.0420 M, and the proton concentration rises to 0.00128 M. From (11),

\[
\frac{R_{\rm slit}}{R_{\rm open}}=1-0.41(1-0.529)=0.81,
\]

so the slit rate is 0.86 nm/min, or 0.14 Å/s. Nearly half the bifluoride is missing, yet the rate falls by 19%, because HF carries 59% of the open rate.

## When the potential is not uniform

In Poisson–Boltzmann theory \(\phi\) varies across the slit and (5) holds at each point. Averaged over its width, the end face sees the anion factor \(G=\langle e^{\phi}\rangle\), if its own charge is ignored. Averaging the charge balance gives

\[
\langle e^{-\phi}\rangle-G=2x. \tag{13}
\]

The Cauchy–Schwarz inequality gives \(1=\langle e^{\phi/2}e^{-\phi/2}\rangle^2\le\langle e^{\phi}\rangle\langle e^{-\phi}\rangle\). With (13), this is \(G^2+2xG\ge1\). The left side increases with \(G>0\) and equals 1 at \(G=\Gamma\), so

\[
G\ge\Gamma. \tag{14}
\]

Within this mean-field model, the Donnan formula thus gives a lower bound on the mean slit rate.

**Thin slits.** When the slit is thin against the screening length inside it, which at high wall charge requires \(A\ll1\) for the \(A\) defined in (15), the mobile charge density is nearly uniform and equal to \(2|\sigma|/h\). With \(\varepsilon\) the permittivity of water and \(y\) measured from the midplane, Poisson's equation reads

\[
\frac{d^2\phi}{dy^2}=-\frac{2e|\sigma|}{\varepsilon kTh}
\ \Rightarrow\ 
\phi=\phi_m-At^2,\quad t=\frac{2y}{h},\quad A=\frac{e|\sigma|h}{4\varepsilon kT}. \tag{15}
\]

Since \(\langle t^2\rangle=1/3\) and \(\langle t^4\rangle=1/5\), the variance of \(\phi\) is \(v=A^2(1/5-1/9)=4A^2/45\). Write \(\phi=\langle\phi\rangle+\delta\). To second order in \(\delta\),

\[
\langle e^{\phi}\rangle\langle e^{-\phi}\rangle=\langle e^{\delta}\rangle\langle e^{-\delta}\rangle\approx(1+v/2)^2\approx1+v .
\]

With (13), \(G^2+2xG=1+v\). Subtracting \(\Gamma^2+2x\Gamma=1\) and keeping first order in \(G-\Gamma\) gives \(2(\Gamma+x)(G-\Gamma)=v\). By (9), \(\Gamma+x=\sqrt{1+x^2}\), hence

\[
G-\Gamma\approx\frac{2A^2}{45\sqrt{1+x^2}}. \tag{16}
\]

For the 3 nm slit, with a relative permittivity of 78.4, \(A=0.42\) and (16) gives 0.0065. A numerical solution of the Poisson–Boltzmann equation gives 0.0050. The half-width, 1.5 nm, exceeds the reservoir Debye length of 1.35 nm, so this slit lies outside the strict range of (16). A half-width below the reservoir Debye length is not sufficient either: at \(h=1\) nm and −10 µC/cm², \(A=1.4\) and (16) gives 0.0043 against a numerical 0.0027. For the 3 nm slit the correction to the mean is small all the same: \(G=0.534\), and the rate ratio of a flat face moves from 0.807 to 0.809.

**Wide slits.** When the two double layers do not overlap, each wall acts alone. Let \(z\) be the distance from a wall and \(\lambda\) the Debye length. Multiplying \(\phi''=\lambda^{-2}\sinh\phi\) by \(\phi'\) and integrating from far away, where \(\phi=\phi'=0\), gives \(\phi'^2=2\lambda^{-2}(\cosh\phi-1)=4\lambda^{-2}\sinh^2(\phi/2)\). Because \(\phi\) is negative and rises towards zero, \(\phi'=-(2/\lambda)\sinh(\phi/2)\). The missing anions per wall follow from \(1-e^{\phi}=-2e^{\phi/2}\sinh(\phi/2)\):

\[
\int_0^\infty(1-e^{\phi})\,dz=\int_{\phi_w}^{0}\frac{1-e^{\phi}}{\phi'}\,d\phi
=\lambda\int_{\phi_w}^{0}e^{\phi/2}d\phi=2\lambda\left(1-e^{\phi_w/2}\right). \tag{17}
\]

Gauss's law at the wall, \(\phi'(0)=e|\sigma|/\varepsilon kT\), fixes \(\sinh(|\phi_w|/2)=q\) with \(q=\lambda e|\sigma|/2\varepsilon kT\), so \(e^{\phi_w/2}=\sqrt{1+q^2}-q\). With two walls,

\[
G\approx1-\frac{4\lambda}{h}\left(1+q-\sqrt{1+q^2}\right). \tag{18}
\]

For small \(q\) the bracket is \(q\). Since \(\lambda^2=\varepsilon kT/(2e^2N_Ac)\), the result is \(G\approx1-4\lambda q/h=1-|\sigma|/(N_Aehc)=1-x\), the weak-charge limit of (9). This is why the Donnan formula remains useful for the mean in wide slits with weakly charged walls, although the potential there is far from uniform. At \(h=10\) nm, \(q=0.38\) and (18) gives \(G=0.83\), in agreement with the numerical solution below.

| \(h\) (nm) | \(-\sigma\) (µC/cm²) | \(\Gamma\) | \(G\), numerical | rate ratio from \(G\) |
|---|---|---|---|---|
| 2 | 1 | 0.41 | 0.41 | 0.76 |
| 3 | 0.5 | 0.72 | 0.72 | 0.88 |
| 3 | 1 | 0.53 | 0.53 | 0.81 |
| 3 | 2 | 0.33 | 0.34 | 0.73 |
| 5 | 1 | 0.67 | 0.68 | 0.87 |
| 10 | 1 | 0.82 | 0.83 | 0.93 |

The bath is the same in every row. The mean hides a variation across the face: in the 3 nm slit at −1 µC/cm², the anion factor next to a side wall is 0.41, against the mean of 0.53.

The mean gives the removal rate only while the face is flat. If each point recedes along its normal at the local rate \(R(y)\), the depth \(d(y,t)\) obeys \(\partial d/\partial t=R(y)\sqrt{1+(\partial d/\partial y)^2}\). A steady shape moving at speed \(V\) has \(V\ge R(y)\) everywhere and \(V=R\) at the midplane, where the slope vanishes and the rate is largest. A deep front therefore advances at the midplane rate, with the edges trailing. Taking \(R(y)\) from the one-dimensional profile at −1 µC/cm², which neglects the change of the field at the bent face, the ratio is 0.77 at 2 nm, 0.835 at 3 nm, 0.915 at 5 nm and 0.985 at 10 nm, and the edges trail by 0.3 nm at 3 nm and 1.5 nm at 10 nm. The Donnan value remains a lower bound, but it overstates the slowing of a deep front once the slit is wider than a few Debye lengths.

Salt offers a way to separate this effect from slow transport. Adding 0.2 M of an inert monovalent salt at fixed wall charge raises \(c\) to 0.251 M and \(\Gamma\) to 0.87. The numerical profile gives a rate ratio of 0.95. In an ideal solution the salt leaves the equilibria and the concentrations of HF and bifluoride in the reservoir untouched. If the etched face is uncharged, the open rate is unchanged too, and only the slit speeds up. If the face carries −1 µC/cm², the salt also weakens the repulsion there: the anion factor at the open face rises from 0.48 to 0.71, and the open rate by about 20%. The quantity to follow is therefore the ratio of slit rate to open rate, which rises in both cases.

## What the model leaves out

Some neglected effects add the same free energy \(w\) to every ion in the slit. With \(s=e^{-w/kT}\), the anion factor is \(g=se^{\phi}\) and the cation factor is \(se^{-\phi}=s^2/g\). Neutrality, \(s^2/g-g=2x\), gives

\[
g=\sqrt{s^2+x^2}-x. \tag{19}
\]

The following estimates change one thing at a time in the 3 nm example, whose Donnan rate ratio is 0.81.

- **Image forces.** Walls of relative permittivity 12 repel ions in water. Summing the image charges of an ion at the midplane gives \(w=0.32\,kT\) without screening and \(0.016\,kT\) when each image term is damped by the slit's own screening length. With these midplane values the rate ratios are 0.72 and 0.80. They understate the effect, because the image energy grows towards the walls: averaging \(e^{-w/kT}\) over the width for point ions gives about 0.69 and 0.75.
- **Ion size.** If ion centres stay 0.3 nm from each wall, the accessible width is 2.4 nm and \(X\) rises by a factor of 1.25. In the accessible region \(\Gamma=0.46\) and the ratio is 0.78. If HF also etches the ion-free rims at its usual rate, the mean ratio over a flat face is 0.74, while a steady front follows the accessible region at 0.78.
- **Activity.** Taking \(s\) as the ratio of the Davies activity coefficients in reservoir and slit gives 0.81. The effect on the reservoir equilibria is not included.
- **Charge regulation.** Let the wall charge vary inversely with the proton concentration at the wall, and be −1 µC/cm² on an isolated wall. A self-consistent Poisson–Boltzmann solution gives −0.92 µC/cm² in the slit and a ratio of 0.82.
- **Charge on the etched face.** An open face with the same charge also repels bifluoride, and the empirical \(k_2\) already contains that effect. With the side-wall charge smeared through the slit volume, the anion factor at the charged end face relative to the charged open face is 0.58, and the ratio is 0.83.
- **Depletion.** Oxide of density 2.2 g/cm³ contains \(3.66\times10^4\) mol/m³ of SiO₂, each taking six HF. At the open rate, over a depth of 100 nm with diffusivity \(10^{-5}\) cm²/s, the HF concentration drops by a fraction \(9\times10^{-6}\). Transport would have to be slower by several orders of magnitude to matter.

For a real oxide film between silicon walls, the wall charge is an uncertain input. The bath has an ideal pH of 3.2, not far above the point of zero charge of silica, roughly 2 to 3, and the charge on silicon in fluoride solutions depends on how its surface is terminated. The value −1 µC/cm² is an assumption. The table shows that halving or doubling it moves the rate ratio to 0.88 or 0.73, and neutral walls give 1. The bath is also much more dilute than common buffered oxide etchants, which contain several moles of NH₄F per litre. An etch law fitted in stronger baths need not hold here, and a constant term in such a fit could matter at so low a rate. The absolute rates and the share \(f\) are therefore illustrative until the open rate is measured in the dilute bath itself. At \(c=5\) M and the same wall charge, \(x=0.007\), so the ideal model predicts a loss below 1%. At the same wall charge the Donnan loss in the 3 nm slit is 7 to 9% in unbuffered 0.05 to 1 M HF and 21% in 0.005 M HF with 0.05 M NH₄F. The slowing derived here therefore belongs to dilute baths, most of all those buffered with a few hundredths of a mole of fluoride per litre, to slits of a few nanometres, to walls that stay negative, and to etching steps that do not need a proton.

Numerical values quoted here were computed with a short program.
